# Measuring a temperature change with two NV-centre spin resonances: a numerical check

```python
"""NV-centre thermometry with two optically detected spin resonances.

Result under test: for H/h = D (Sz^2 - 2/3) + E (Sx^2 - Sy^2) + gamma B.S
with B along the NV axis, the resonances are D +- sqrt(E^2 + (gamma B)^2).
Their mean is D below the level crossing, independent of the axial field,
and a small change of the mean divided by dD/dT is the temperature change.

D: zero-field splitting (MHz); E: transverse splitting (MHz);
gamma: gyromagnetic ratio (MHz/mT); B: magnetic field (mT).
Diamond coefficients below are rough typical inputs, not computed results.
"""
import numpy as np
from scipy.constants import physical_constants, h
from scipy.optimize import brentq

g_factor = abs(physical_constants["electron g factor"][0])
bohr_magneton = physical_constants["Bohr magneton"][0]
gamma = g_factor * bohr_magneton / h * 1e-9      # Hz/T -> MHz/mT

# Spin-1 matrices in the basis m = +1, 0, -1
Sx = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex) / np.sqrt(2)
Sy = np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]], complex) / np.sqrt(2)
Sz = np.diag([1.0, 0.0, -1.0]).astype(complex)
one = np.eye(3)


def hamiltonian(D, E, field):
    zeeman = gamma * (field[0] * Sx + field[1] * Sy + field[2] * Sz)
    return D * (Sz @ Sz - 2 * one / 3) + E * (Sx @ Sx - Sy @ Sy) + zeeman


def lines(D, E, field):
    """Signed transition frequencies (upper, lower) from the ms=0-like level."""
    levels, states = np.linalg.eigh(hamiltonian(D, E, field))
    zero = int(np.argmax(abs(states[1]) ** 2))
    low, high = np.sort(np.delete(levels, zero) - levels[zero])
    return high, low


def mean_line(D, E, field):
    return sum(lines(D, E, field)) / 2


rng = np.random.default_rng(7)

# ---------- inputs of the worked example ----------
D_cold = 2870.0            # MHz, rough
E_split = 0.2              # MHz, rough
slope = -74.0              # kHz/K, rough
curvature = -0.3           # kHz/K^2, rough
given_shift = -148.0       # kHz
B_cold, B_hot = 1.000, 1.010   # mT, axial
D_hot = D_cold + given_shift * 1e-3

# ---------- axial field: line positions and cancellation ----------
for _ in range(200):
    D = rng.uniform(2800, 2900)
    E = rng.uniform(0, 20)
    B = rng.uniform(-90, 90)
    high, low = lines(D, E, (0, 0, B))
    root = np.hypot(E, gamma * B)
    assert abs(high - (D + root)) < 1e-8
    assert abs(low - (D - root)) < 1e-8
    assert abs((high + low) / 2 - D) < 1e-8

# Beyond the crossing an instrument sees only positive frequencies
B_crossing = np.sqrt(D_cold**2 - E_split**2) / gamma
B_beyond = 120.0
positive_mean = np.mean(np.abs(lines(D_cold, E_split, (0, 0, B_beyond))))
assert abs(positive_mean - np.hypot(E_split, gamma * B_beyond)) < 1e-8
assert abs(positive_mean - D_cold) > 100

# ---------- arbitrary field direction: trace identity ----------
for _ in range(200):
    field = rng.normal(size=3) * 5
    E = rng.uniform(0, 20)
    high, low = lines(D_cold, E, field)
    m, d = (high + low) / 2, (high - low) / 2
    right = D_cold**2 + 3 * (gamma**2 * field @ field + E**2)
    assert abs((m**2 + 3 * d**2) / right - 1) < 1e-11

# ---------- worked example: four lines used as data ----------
up_cold, low_cold = lines(D_cold, E_split, (0, 0, B_cold))
up_hot, low_hot = lines(D_hot, E_split, (0, 0, B_hot))
shift_up = (up_hot - up_cold) * 1e3
shift_low = (low_hot - low_cold) * 1e3
shift_mean = (shift_up + shift_low) / 2
dT = shift_mean / slope
half_cold = (up_cold - low_cold) / 2
half_hot = (up_hot - low_hot) / 2
B_read_cold = np.sqrt(half_cold**2 - E_split**2) / gamma
B_read_hot = np.sqrt(half_hot**2 - E_split**2) / gamma
assert abs(shift_mean - given_shift) < 1e-6
assert abs(B_read_cold - B_cold) < 1e-9 and abs(B_read_hot - B_hot) < 1e-9
assert shift_up / slope < 0 < dT < shift_low / slope

# ---------- curvature of D(T) ----------
dT_curved = brentq(
    lambda t: slope * t + curvature * t**2 / 2 - shift_mean, 0, 10)
curve_correction = -curvature * dT**2 / (2 * slope)
assert abs((dT_curved - dT) / curve_correction - 1) < 0.02
slope_error_effect = shift_mean / (slope + 1.0) - dT

# ---------- stray transverse field ----------
B_stray = 0.05
bias_stray = (mean_line(D_cold, E_split, (B_stray, 0, B_cold)) - D_cold) * 1e3
bias_formula = 1.5e3 * (gamma * B_stray)**2 * D_cold / (
    D_cold**2 - (gamma * B_cold)**2)
assert abs(bias_stray / bias_formula - 1) < 1e-3

# ---------- another NV orientation in the same applied field ----------
cos_axis = np.dot([1, 1, 1], [1, -1, -1]) / 3
direction = np.array([np.sqrt(1 - cos_axis**2), 0, cos_axis])
tilt_cold = mean_line(D_cold, E_split, B_cold * direction)
tilt_hot = mean_line(D_hot, E_split, B_hot * direction)
tilt_bias = (tilt_cold - D_cold) * 1e3
tilt_shift = (tilt_hot - tilt_cold) * 1e3


def recovered_D(D, B):
    high, low = lines(D, E_split, B * direction)
    m, d = (high + low) / 2, (high - low) / 2
    return np.sqrt(m**2 + 3 * d**2 - 3 * ((gamma * B)**2 + E_split**2))


tilt_corrected = (recovered_D(D_hot, B_hot)
                  - recovered_D(D_cold, B_cold)) * 1e3
assert abs(tilt_corrected - given_shift) < 1e-5
assert abs(tilt_shift - given_shift) > 1

# ---------- field drift between successive line readings ----------
drift = 0.001              # mT per reading


def drifting_line(which, reading):
    return lines(D_cold, E_split, (0, 0, B_cold + reading * drift))[which]


drift_error = ((drifting_line(0, 0) + drifting_line(1, 1)) / 2 - D_cold) * 1e3
order = [(0, 0), (1, 1), (1, 2), (0, 3)]   # upper, lower, lower, upper
interleaved_error = (np.mean([drifting_line(*r) for r in order]) - D_cold) * 1e3
assert abs(drift_error / (-gamma * drift / 2 * 1e3) - 1) < 1e-3
assert abs(interleaved_error) < 1e-3

# ---------- nitrogen-14 hyperfine coupling, central nuclear state ----------
A_par, A_perp, quadrupole = -2.1, -2.7, -5.0     # MHz, rough


def hyperfine_mean(D, B):
    H = np.kron(hamiltonian(D, E_split, (0, 0, B)), one)
    H += A_par * np.kron(Sz, Sz) + quadrupole * np.kron(one, Sz @ Sz)
    H += A_perp * (np.kron(Sx, Sx) + np.kron(Sy, Sy))
    levels, states = np.linalg.eigh(H)
    # product-basis indices 1, 4, 7 are ms = +1, 0, -1 with mI = 0
    chosen = [int(np.argmax(abs(states[i])**2)) for i in (1, 4, 7)]
    assert len(set(chosen)) == 3
    plus, zero, minus = levels[chosen]
    return (plus + minus) / 2 - zero


hf_cold = (hyperfine_mean(D_cold, B_cold) - D_cold) * 1e3
hf_hot = (hyperfine_mean(D_hot, B_hot) - D_hot) * 1e3
hf_formula = 3e3 * A_perp**2 / D_cold
assert abs(hf_cold / hf_formula - 1) < 0.02
assert abs(hf_hot - hf_cold) < 0.01

# ---------- pressure and line-centre noise ----------
pressure_coefficient = 15.0       # kHz/MPa, rough
pressure_effect = pressure_coefficient * 1.0 / slope
line_noise = 2.0                  # kHz, standard deviation of each centre
true_shifts = np.array([up_hot, low_hot, up_cold, low_cold]) * 1e3
samples = true_shifts + rng.normal(0, line_noise, (200000, 4))
sample_dT = ((samples[:, 0] + samples[:, 1])
             - (samples[:, 2] + samples[:, 3])) / 2 / slope
noise_formula = line_noise / abs(slope)
assert abs(sample_dT.std() / noise_formula - 1) < 0.01


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}")


show("gyromagnetic ratio", gamma, 4, "MHz/mT")
show("input D, cold (rough)", D_cold, 3, "MHz")
show("input E (rough)", E_split, 1, "MHz")
show("input slope dD/dT (rough)", slope, 1, "kHz/K")
show("input axial field, cold", B_cold, 3, "mT")
show("input axial field, hot", B_hot, 3, "mT")
show("upper line, cold", up_cold, 4, "MHz")
show("lower line, cold", low_cold, 4, "MHz")
show("upper line, hot", up_hot, 4, "MHz")
show("lower line, hot", low_hot, 4, "MHz")
show("mean, cold", (up_cold + low_cold) / 2, 4, "MHz")
show("mean, hot", (up_hot + low_hot) / 2, 4, "MHz")
show("upper line shift", shift_up, 1, "kHz")
show("lower line shift", shift_low, 1, "kHz")
show("mean shift", shift_mean, 1, "kHz")
show("temperature change from mean", dT, 3, "K")
show("false change from upper line alone", shift_up / slope, 2, "K")
show("false change from lower line alone", shift_low / slope, 2, "K")
show("half difference, cold", half_cold, 4, "MHz")
show("half difference, hot", half_hot, 4, "MHz")
show("field change from half differences",
     (B_read_hot - B_read_cold) * 1e3, 2, "uT")
show("axial field at level crossing", B_crossing, 1, "mT")
show("field of test beyond crossing", B_beyond, 1, "mT")
show("mean of positive lines beyond crossing", positive_mean, 1, "MHz")
show("input curvature d2D/dT2 (rough)", curvature, 1, "kHz/K^2")
show("temperature change with curvature", dT_curved, 4, "K")
show("first curvature correction", curve_correction * 1e3, 2, "mK")
show("effect of slope -73 instead of -74 kHz/K",
     slope_error_effect * 1e3, 1, "mK")
show("input stray transverse field", B_stray, 3, "mT")
show("mean bias by stray field, diagonalized", bias_stray, 4, "kHz")
show("mean bias by stray field, formula", bias_formula, 4, "kHz")
show("false change if stray field appears", bias_stray / slope * 1e3, 1, "mK")
show("angle of other NV axis", np.degrees(np.arccos(cos_axis)), 2, "degrees")
show("other axis: mean bias, cold", tilt_bias, 1, "kHz")
show("other axis: raw mean shift", tilt_shift, 2, "kHz")
show("other axis: raw temperature change", tilt_shift / slope, 3, "K")
show("other axis: shift corrected by identity", tilt_corrected, 2, "kHz")
show("input field drift per reading", drift * 1e3, 1, "uT")
show("mean error, upper then lower", drift_error, 2, "kHz")
show("false change, upper then lower", drift_error / slope, 3, "K")
print(f"mean error, interleaved order: {interleaved_error * 1e3:.1e} Hz")
show("input transverse hyperfine coupling (rough)", A_perp, 1, "MHz")
show("hyperfine shift of mean, diagonalized", hf_cold, 3, "kHz")
show("hyperfine shift of mean, formula", hf_formula, 3, "kHz")
show("hyperfine shift, hot minus cold", (hf_hot - hf_cold) * 1e3, 2, "Hz")
show("input pressure coefficient (rough)", pressure_coefficient, 0, "kHz/MPa")
show("false change for +1 MPa", pressure_effect, 2, "K")
show("input noise of each line centre", line_noise, 1, "kHz")
show("temperature noise, formula", noise_formula * 1e3, 1, "mK")
show("temperature noise, sampled", sample_dT.std() * 1e3, 1, "mK")
print("all tests passed")
```

Output:

```
gyromagnetic ratio: 28.0250 MHz/mT
input D, cold (rough): 2870.000 MHz
input E (rough): 0.2 MHz
input slope dD/dT (rough): -74.0 kHz/K
input axial field, cold: 1.000 mT
input axial field, hot: 1.010 mT
upper line, cold: 2898.0257 MHz
lower line, cold: 2841.9743 MHz
upper line, hot: 2898.1579 MHz
lower line, hot: 2841.5461 MHz
mean, cold: 2870.0000 MHz
mean, hot: 2869.8520 MHz
upper line shift: 132.2 kHz
lower line shift: -428.2 kHz
mean shift: -148.0 kHz
temperature change from mean: 2.000 K
false change from upper line alone: -1.79 K
false change from lower line alone: 5.79 K
half difference, cold: 28.0257 MHz
half difference, hot: 28.3059 MHz
field change from half differences: 10.00 uT
axial field at level crossing: 102.4 mT
field of test beyond crossing: 120.0 mT
mean of positive lines beyond crossing: 3363.0 MHz
input curvature d2D/dT2 (rough): -0.3 kHz/K^2
temperature change with curvature: 1.9920 K
first curvature correction: -8.11 mK
effect of slope -73 instead of -74 kHz/K: 27.4 mK
input stray transverse field: 0.050 mT
mean bias by stray field, diagonalized: 1.0262 kHz
mean bias by stray field, formula: 1.0263 kHz
false change if stray field appears: -13.9 mK
angle of other NV axis: 109.47 degrees
other axis: mean bias, cold: 364.8 kHz
other axis: raw mean shift: -140.65 kHz
other axis: raw temperature change: 1.901 K
other axis: shift corrected by identity: -148.00 kHz
input field drift per reading: 1.0 uT
mean error, upper then lower: -14.01 kHz
false change, upper then lower: 0.189 K
mean error, interleaved order: 7.1e-04 Hz
input transverse hyperfine coupling (rough): -2.7 MHz
hyperfine shift of mean, diagonalized: 7.622 kHz
hyperfine shift of mean, formula: 7.620 kHz
hyperfine shift, hot minus cold: 0.41 Hz
input pressure coefficient (rough): 15 kHz/MPa
false change for +1 MPa: -0.20 K
input noise of each line centre: 2.0 kHz
temperature noise, formula: 27.0 mK
temperature noise, sampled: 27.0 mK
all tests passed
```
